# Friedel oscillations in three dimensions from the Lindhard singularity at $2k_F$

## What symmetry and dimensions allow

A static point charge $+Ze$ sits at the origin of an isotropic three-dimensional electron gas at zero temperature. Let $\delta n(r)$ be the excess number density of electrons; the induced charge density is $-e\,\delta n$. With the convention $f(\mathbf r)=\int d^3q\,(2\pi)^{-3}e^{i\mathbf q\cdot\mathbf r}f(q)$, isotropy reduces the transform to

$$\delta n(r)=\frac{1}{2\pi^2r}\int_0^\infty q\sin(qr)\,\delta n(q)\,dq .$$

The function $\delta n(q)$ is dimensionless. Suppose that it contains $(p/2k_F)\ln|p|$, where $p=q-2k_F$ and $k_F$ is the Fermi wavevector. The prefactor $q\approx2k_F$ cancels the $2k_F$ below $p$. The integral $\int p\ln|p|\,e^{ipr}dp$ scales as $1/r^2$, and the radial transform supplies another $1/r$. The far density must then be

$$\delta n(r)\simeq C\,\frac{\cos(2k_Fr+\varphi)}{r^3},$$

with $C$ a pure number. It remains to show that the logarithm is there, that nothing else produces a power law, and what $C$ and $\varphi$ are.

## Stage 1: response of free electrons

Take spin-1/2 electrons with energy $E_k=\hbar^2k^2/2m$, and let $V$ be the potential energy of an electron. To first order, the plane wave $\mathbf p$ acquires an admixture $V(q)/(E_p-E_{p+q})$ of the wave $\mathbf p+\mathbf q$. The density component at $\mathbf q$ receives this term and, from the complex conjugate wave, $V(q)/(E_p-E_{p-q})$. I sum over occupied states and relabel $\mathbf p\to\mathbf p+\mathbf q$ in the second term. Writing $\mathbf p=\mathbf k-\mathbf q/2$ gives $\delta n(q)=\chi_0(q)V(q)$ with

$$\chi_0=-2\int\frac{d^3k}{(2\pi)^3}\,\frac{f_{\mathbf k-\mathbf q/2}-f_{\mathbf k+\mathbf q/2}}{\hbar^2k_zq/m}.$$

The factor 2 is spin, $f$ is the occupation and $z$ lies along $\mathbf q$. The two occupations are Fermi spheres centred at $k_z=\pm q/2$. Set $u=k_z/k_F$, $x=q/2k_F$, and let $A(u)$ be the difference of their cross-sections in units of $k_F^2$. The integrand is even in $u$, so

$$\chi_0=-N_FF(x),\quad N_F=\frac{mk_F}{\pi^2\hbar^2},\quad F=\frac1{4\pi x}\int_0^{1+x}\frac{A(u)}{u}\,du .$$

For $x<1$ both spheres are cut when $u<1-x$, and $A=\pi[(u+x)^2-(u-x)^2]=4\pi ux$. This range contributes $4\pi x(1-x)$. For $1-x<u<1+x$ one sphere is cut, $A=\pi[1-(u-x)^2]$, and

$$\int_{1-x}^{1+x}\frac Au\,du=\pi\left[(1-x^2)\ln\frac{1+x}{1-x}+4x^2-2x\right].$$

The sum is $2\pi x+\pi(1-x^2)\ln[(1+x)/(1-x)]$. For $x>1$ the spheres are disjoint, the range is $x-1<u<x+1$, and the same integration gives $2\pi x+\pi(1-x^2)\ln[(x+1)/(x-1)]$. Both cases read

$$F(x)=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right| .$$

Direct integration over the spheres at six values of $x$ from 0.2 to 3 agrees to $2\times10^{-15}$. As $x\to0$ the logarithm tends to $2x$ and $F\to1$, so a slowly varying potential changes the density by $-N_FV$, as a shift of the local Fermi level must.

At $x=1$, $F$ is continuous but its slope diverges logarithmically. This is where the spheres cease to overlap: $2k_F$ is the largest wavevector that connects two points of the Fermi surface.

## The transform of a logarithm

For $s>0$, with a convergence factor $e^{-\eta t}$ and $\eta\to0^+$,

$$\int_0^\infty t^ae^{ist}dt=\Gamma(a+1)s^{-a-1}e^{i\pi(a+1)/2}.$$

Adding the complex conjugate, which comes from $t<0$, gives

$$\int_{-\infty}^\infty|t|^ae^{ist}dt=-2\sin\frac{\pi a}2\,\Gamma(a+1)s^{-a-1}
=-\frac{\pi a}{s}\left[1-a(\gamma+\ln s)+\dots\right],$$

where $\gamma$ is Euler's constant. On the left, $|t|^a=1+aL+a^2L^2/2+\dots$ with $L=\ln|t|$. Equating powers of $a$, and using the rule that a factor $t$ becomes $-i\,d/ds$, I obtain

$$L\to-\frac\pi s,\quad L^2\to\frac{2\pi(\gamma+\ln s)}s,\quad tL\to-\frac{i\pi}{s^2},\quad t^2L\to\frac{2\pi}{s^3},$$

$$t^2L^2\to-\frac{2\pi(2\gamma+2\ln s-3)}{s^3}.$$

## A case that can be done in closed form

Before adding screening, let the perturbation be a contact potential, $V(\mathbf r)=U\delta(\mathbf r)$, so that $V(q)=U$. With $s=2k_Fr$,

$$\delta n(r)=-\frac{2UN_Fk_F^2}{\pi^2r}J(s),\qquad J=\int_0^\infty xF(x)\sin(sx)\,dx .$$

Here $xF=x/2+\frac14(1-x^2)\ln|(1+x)/(1-x)|$. The term $x/2$ transforms to a derivative of a delta function at $s=0$ and drops out for $s>0$. Shifting the transform of $L$ to $x=\mp1$ gives

$$\int_{-\infty}^\infty\ln\left|\frac{1+x}{1-x}\right|e^{isx}dx=-\frac\pi s\left(e^{-is}-e^{is}\right)=\frac{2\pi i\sin s}{s}.$$

The logarithm is odd in $x$, so its half-line sine transform is $\pi\sin s/s$. The factor $1-x^2$ acts as $1+d^2/ds^2$. Since $(\sin s/s)''=-\sin s/s-2\cos s/s^2+2\sin s/s^3$,

$$J(s)=\frac\pi2\,\frac{\sin s-s\cos s}{s^3}.$$

At $s=7$ this is $-0.0211592$, and numerical integration gives the same digits. At large $s$, $J\to-\pi\cos s/2s^2$ and

$$\delta n(r)\to\frac{UN_F}{4\pi}\,\frac{\cos(2k_Fr)}{r^3}.$$

At small $s$, $J\to\pi/6$, so an attractive contact potential ($U<0$) collects electrons near itself. The $r^{-3}$ law is thus present without any Coulomb interaction.

## Stage 2: a charge that the gas screens

The host has permittivity $\epsilon_b$ and a uniform background neutralizes the gas. In the random-phase approximation each electron responds as a free one to the total electrostatic potential, and exchange and correlation are left out of the response. Poisson's equation gives

$$V(q)=-\frac{Ze^2}{\epsilon_bq^2}+\frac{e^2}{\epsilon_bq^2}\delta n(q),\qquad \delta n(q)=-N_FF\,V(q).$$

The first term attracts electrons to the positive charge; the second is their mutual repulsion. Define $q_{TF}^2=e^2N_F/\epsilon_b$ and the effective Bohr radius $a^*=4\pi\epsilon_b\hbar^2/(me^2)$. Then

$$\xi=\frac{q_{TF}^2}{8k_F^2}=\frac1{2\pi k_Fa^*},\qquad \frac{e^2N_F}{\epsilon_bq^2}=\frac{2\xi}{x^2}.$$

Solving the two linear equations,

$$\delta n(q)=Z\left(1-\frac1\kappa\right),\qquad \kappa(x)=1+\frac{2\xi F(x)}{x^2}.$$

As $q\to0$, $\kappa\to\infty$ and $\delta n(q)\to Z$: the cloud holds $Z$ electrons and screening is complete.

A second limit isolates the cause of the oscillation. Replacing $F$ by 1 (Thomas–Fermi screening) gives $\delta n(q)=Zq_{TF}^2/(q^2+q_{TF}^2)$, hence

$$\delta n_{TF}(r)=\frac{Zq_{TF}^2}{4\pi r}e^{-q_{TF}r},$$

with no oscillation and no power law. At $s=40\pi$ and $\xi=0.0501$ this is about $10^{-13}$ of the oscillating law derived next. The numerical transform gives a ratio of about $10^{-9}$, which is only its quadrature error.

## Stage 3: the singular point and the tail

In the variable $x$,

$$\delta n(r)=\frac{2Zk_F^2}{\pi^2r}I(s),\qquad I=\int_0^\infty g(x)\sin(sx)\,dx,\quad g=x\left(1-\frac1\kappa\right).$$

Where $g$ is smooth, repeated integration by parts makes its contribution fall faster than any power of $1/s$. I check the candidates for an exception:

- $A(u)\ge0$ makes $F>0$, so $\kappa>0$ and $1/\kappa$ has no pole at real $x$.
- $F$ is even and smooth at $x=0$, so $g$ extends to a smooth odd function there, and all endpoint terms vanish.
- At large $x$, $F\to1/3x^2$, so $g$ falls as $x^{-3}$ and its derivatives fall faster.

What remains is $x=1$. Put $t=x-1$ and $M=L-\ln2$. The factors of $F$ expand as

$$\frac{1-x^2}{4x}=-\frac t2\left(1-\frac t2+\dots\right),\qquad \ln\left|\frac{1+x}{1-x}\right|=-M+\frac t2+\dots$$

so $2F=1+tM-\frac12t^2(M+1)+\dots$. Multiplying by $\xi/x^2=\xi(1-2t+3t^2-\dots)$,

$$\kappa=1+\xi+\Delta,\qquad \Delta=\xi\left[t(M-2)+\tfrac52t^2(1-M)+\dots\right].$$

To first order $1-1/\kappa$ changes by $\Delta/(1+\xi)^2$, so the leading singular part of $g$ is $\xi\,tL/(1+\xi)^2$. Near $x=1$, $\sin(sx)=\mathrm{Im}\,(e^{is}e^{ist})$, and $tL\to-i\pi/s^2$. Since $\mathrm{Im}(-ie^{is})=-\cos s$,

$$I\to-\frac{\pi\xi}{(1+\xi)^2}\frac{\cos s}{s^2}.$$

With $s^2=4k_F^2r^2$ the Fermi wavevector cancels from the prefactor:

$$\boxed{\delta n(r)\simeq-\frac{Z\xi}{2\pi(1+\xi)^2}\,\frac{\cos(2k_Fr)}{r^3}}$$

The square of $1+\xi$ has a simple origin. Near $2k_F$ the singular part of $\delta n=\chi_0V$ has two sources: the singularity of $\chi_0$ times $V(2k_F)$, and $\chi_0(2k_F)$ times the singularity of $V$. Poisson's equation makes the second equal to $-\xi$ times the singular part of $\delta n$. One factor $1/(1+\xi)$ therefore screens the potential, and the other screens the oscillation itself.

In a dense gas $\xi\to0$ and the coefficient tends to $Z\xi/2\pi$, the amplitude of the oscillating part for an unscreened charge. The bare Coulomb potential would also produce a non-oscillating tail $Zq_{TF}^2/4\pi r$; screening turns this into the exponential part. As a function of $\xi$ the tail coefficient peaks at $\xi=1$ with the value $Z/8\pi$, but there $k_Fa^*=1/2\pi$, a dilute gas in which the random-phase approximation is not reliable.

The potential follows in the same way. At wavevector $2k_F$, Poisson's equation gives

$$V(r)\simeq\frac{e^2}{4k_F^2\epsilon_b}\,\delta n(r).$$

At $s=40\pi$ the full transform of $V(q)$ differs from this law by 0.2% of its value.

## How soon the law holds

The next order tells how large the error is. Keeping second-order terms in $(1+t)[\Delta/(1+\xi)^2-\Delta^2/(1+\xi)^3]$, the singular part of $g$ is

$$\frac{\xi}{(1+\xi)^2}\left\{tL-\frac32t^2L-\frac{\xi}{1+\xi}\left[t^2L^2-2(\ln2+2)t^2L\right]\right\}.$$

The $-\frac32$ is $1-\frac52$: one from the factor $x=1+t$, the rest from $\Delta$. Inserting the transforms listed above,

$$I\simeq-\frac{\pi\xi}{(1+\xi)^2s^2}\left[\cos s-B(s)\frac{\sin s}{s}\right],$$

$$B=-3+\frac{\xi}{1+\xi}\left[4\ln(2s)+4\gamma+2\right].$$

The correction is of relative size $\ln s/s$ and is greatest where the cosine vanishes. I tested both forms at three phases within a quarter turn. For $\xi=0.0501$, starting at $s=40\pi$, the largest error is 1.4% of the amplitude with one term and 0.004% with two. For $\xi=0.3$, starting at $s=128\pi$, the figures are 1.0% and 0.007%.

## Numbers for a doped semiconductor

I take rough values in the regime of n-type GaAs, whose conduction valley is nearly isotropic: $n=10^{18}\ \mathrm{cm^{-3}}=10^{-3}\ \mathrm{nm^{-3}}$, $m=0.067\,m_e$, $\epsilon_b=13\,\epsilon_0$, and a donor with $Z=1$. Then $a^*=10.27$ nm and

$$k_F=(3\pi^2n)^{1/3}=0.3094\ \mathrm{nm^{-1}},\qquad \xi=\frac{1}{2\pi(0.3094)(10.268)}=0.0501 .$$

The fringe period is $\pi/k_F=10.2$ nm, the Fermi energy is $E_F=54.4$ meV and $1/q_{TF}=5.1$ nm. The tail coefficient is $0.0501\times0.9068/2\pi=0.00723$. At the fifth period, $r=50.77$ nm, where the cosine is 1,

$$\delta n=-\frac{0.00723}{(50.77\ \mathrm{nm})^3}=-5.5\times10^{13}\ \mathrm{cm^{-3}},$$

which is $5.5\times10^{-5}$ of $n$. The full integral gives $-5.2\times10^{13}\ \mathrm{cm^{-3}}$. Since $N_F=3n/2E_F$, the potential law can be written $V=\frac43\xi E_F\,\delta n/n$, or $-0.20\ \mu$eV here. This is the oscillating part alone; at this distance the exponential part of the potential, roughly $-\delta n_{TF}/N_F$, still adds about $-0.09\ \mu$eV, and the full potential is $-0.29\ \mu$eV.

One period nearer, at 40.6 nm, the law gives $-10.8\times10^{13}$ and the full integral $-8.3\times10^{13}\ \mathrm{cm^{-3}}$. The difference, $+2.5\times10^{13}\ \mathrm{cm^{-3}}$, is almost entirely the exponential part. That part comes from the pole of $1/\kappa$ at imaginary wavevector, whose decay constant is $0.199\ \mathrm{nm^{-1}}$ against $q_{TF}=0.196\ \mathrm{nm^{-1}}$. The pole gives $+2.46\times10^{13}$ here, and $\delta n_{TF}$ estimates it as $+2.6\times10^{13}\ \mathrm{cm^{-3}}$. Equating $\delta n_{TF}$ to the tail amplitude puts the crossover at 30.5 nm, and the computed density first changes sign at 30.4 nm. The two nearly coincide because three periods are also 30.5 nm, so the tail is there at its most negative. This first dip is shallow: the density is positive again beyond 31.6 nm, and the next negative stretch runs from 38.7 to 43.0 nm. At 81.2 nm law and integral agree to about 0.1%. At 83.8 nm the cosine vanishes; the two-term form gives $-4.53\times10^{11}$ and the integral $-4.52\times10^{11}\ \mathrm{cm^{-3}}$.

## What removes or shifts the fringes

**Temperature.** A Fermi distribution is a superposition of sharp steps at energies $E'$ with weight $-df/dE'$. For $k_BT\ll E_F$ each step has wavevector $k_F+(E'-E_F)/\hbar v_F$, where $v_F=\hbar k_F/m$. With $y=(E'-E_F)/k_BT$ and $b=2rk_BT/\hbar v_F$, the tail is multiplied by the average of $e^{iby}$. Using $w=f$ as variable, $e^y=(1-w)/w$ and

$$\int_0^1\left(\frac{1-w}{w}\right)^{ib}dw=\Gamma(1+ib)\Gamma(1-ib)=\frac{X}{\sinh X},\quad X=\pi b=\frac{2\pi rk_BT}{\hbar v_F}.$$

For the contact response at 50.8 nm and 20 K, averaging the closed form over the steps gives 0.6852 and this formula 0.6851. At the same distance the factor is 0.98 at 4 K and 0.03 at 77 K. The damping depends only on $X$, so it is weak at short distance or large $v_F$, as in a metal. In this gas and at this distance the fringes are a low-temperature effect, although the gas is still degenerate at 77 K, with $k_BT/E_F=0.12$.

**Strong scattering.** The electron wave is $e^{i\mathbf k\cdot\mathbf r}+f(\theta)e^{ikr}/r$, with $f(\theta)$ now the scattering amplitude. Averaging the interference term over incident directions leaves, from backscattering, $\mathrm{Im}[f(\pi)e^{2ikr}]/kr^2$ per state. Summing with weight $k^2dk/\pi^2$ up to $k_F$ gives, at large $r$,

$$\delta n\simeq-\frac{k_F}{2\pi^2r^3}\,\mathrm{Re}\left[f(\pi)e^{2ik_Fr}\right].$$

The Born value $f=-mU/2\pi\hbar^2$ returns the tail found above for the contact potential. Beyond the Born approximation the period and the $r^{-3}$ survive, but $f(\pi)$ becomes complex. For a Yukawa potential with the $q_{TF}$ of the example, phase shifts give 1.16 times the Born modulus and a phase of 0.74 rad. As an estimate for the donor, the fringes move inward by $0.742/2k_F=1.2$ nm, about an eighth of a period. At 50.8 nm, where the asymptotic formula is within about 5% of the full linear-response integral, linear response itself is therefore the larger source of error.

**Exchange.** A local-field factor $G$ changes $\delta n(q)$ to $Z\Pi/[1+(1-G)\Pi]$ with $\Pi=\kappa-1$. Differentiating with respect to $\Pi$ replaces $(1+\xi)^2$ by $[1+(1-G)\xi]^2$. Hubbard's form $G=q^2/[2(q^2+k_F^2)]$ is 0.4 at $2k_F$ and raises the amplitude by 4%.

**The real material.** A two-band estimate of nonparabolicity, with a gap of roughly 1.5 eV, raises the mass at the Fermi level by 7%, which alone would raise the amplitude by 6%. The same mixing of bands makes the Bloch states at $\mathbf k$ and $-\mathbf k$ differ. In the two-band model their overlap at the Fermi level is the inverse of the mass factor, $1/1.07$, and it enters the response squared. The coefficient of the logarithm is thus multiplied by $1.07/1.07^2=0.93$, and the amplitude falls by roughly 6 to 7%, depending on how the overlap alters the screening factor. Disorder matters more. A rough mobility of 3000 cm²/Vs gives a transport mean free path of 61 nm. Each of the two electron propagators in $\chi_0$ decays on average as $e^{-r/2\ell}$, where $\ell$ is the single-particle path. If $\ell$ equalled the transport path, the averaged fringe at 50.8 nm would be multiplied by 0.44. This is an upper bound: charged donors scatter mainly through small angles, which makes $\ell$ shorter than the transport path and the damping stronger. The assumption that fails most severely is that of an isolated charge. If each electron comes from one donor, the donor spacing $n^{-1/3}$ is 10 nm, and one neighbour at that distance adds, by $\delta n_{TF}$, about $4\times10^{16}\ \mathrm{cm^{-3}}$, some 800 times the fringe at 50.8 nm. The example thus describes the contribution of one donor, not the density profile of a doped crystal. The numerical output follows.

## Computed values

```
INPUTS (rough, regime of n-type GaAs)
electron density n = 1.0e+18 cm^-3
mass ratio = 0.067, host permittivity = 13.0, Z = 1
temperature = 4.0 K, gap = 1.5 eV
mobility = 3000 cm^2/(V s)
SCALES
kF = 0.3094 nm^-1, 2kF = 0.6187 nm^-1
effective Bohr radius = 10.268 nm
Fermi energy = 54.42 meV
qTF = 0.1959 nm^-1, 1/qTF = 5.106 nm
xi = 0.05010, 1/(1+xi)^2 = 0.9068
fringe period pi/kF = 10.155 nm
tail coefficient |dn| r^3 = 0.007232 (dimensionless)
tail overtakes exponential part near r = 30.49 nm
first sign change of dn at r = 30.38 nm
DENSITY dn in cm^-3: full integral, one-term, two-term
r = 40.62 nm: -8.2623e+13, -1.0790e+14, -1.0790e+14
r = 50.77 nm: -5.2450e+13, -5.5245e+13, -5.5245e+13
r = 81.24 nm: -1.3471e+13, -1.3488e+13, -1.3488e+13
r = 83.78 nm: -4.5190e+11, -3.0046e-03, -4.5282e+11
at r = 50.77 nm, one-term law: dn/n = -5.525e-05
potential energy there = -0.2009 micro-eV
CHECKS
Lindhard function, largest error = 1.8e-15
bare response at s = 7: -0.0211592, formula -0.0211592
xi = 0.0501: error/amplitude one-term 0.01367, two-term 0.00004
xi = 0.3000: error/amplitude one-term 0.01034, two-term 0.00007
Thomas-Fermi / Friedel at s = 40 pi: 1.5e-09
potential law, relative error at s = 40 pi: 0.00186
thermal factor at 20 K: average 0.6852, formula 0.6851
NEGLECTED EFFECTS at r = 50.77 nm
T = 4 K: kT/EF = 0.0063, thermal factor = 0.9839
T = 77 K: kT/EF = 0.1219, thermal factor = 0.0293
transport mean free path = 61.1 nm, exp(-r/path) = 0.436
nonparabolic mass factor = 1.070, amplitude factor = 1.063
Hubbard local field = 0.40, amplitude factor = 1.0393
Coulomb parameter 1/(kF a) = 0.3148
backscattering / Born: modulus = 1.162, phase = 0.742 rad
inward fringe displacement = 1.200 nm
mean donor spacing n^(-1/3) = 10.00 nm
```
